# The g Shift of a p Dangling Bond from Spin-Orbit Perturbation: a numerical check

```python
"""
Result under test: an unpaired electron in a pure p_z dangling bond has, to
first order in the spin-orbit constant lam,
    dg_parallel = 0,   dg_perp = -2 lam sum_n w_n / D_n.
D_n = E_n - E_0 : signed gap from the dangling level to orbital n (eV)
w_n             : weight in n of the transverse p orbital of the central atom
R = sum w_n/D_n, Q = sum w_n/D_n^2 : sums that give the next order in lam
Hamiltonian: independent electrons + lam l.s + mu_B B.(l + g_e s).
The reference g values come from diagonalization over all determinants.
"""
from itertools import combinations
import numpy as np
import sympy as sp
from scipy import constants as const
from pyscf import gto, scf

G_E = abs(const.physical_constants["electron g factor"][0])
MU_B = const.physical_constants["Bohr magneton in eV/T"][0]
PLANCK = const.h / const.e
K_B = const.k / const.e
HARTREE = const.physical_constants["Hartree energy in eV"][0]
REST_ENERGY = const.m_e * const.c**2 / const.e


def angular_momentum_matrices():
    """Matrices of l in (p_x, p_y, p_z), by differentiating x_j exp(-r)."""
    xyz = sp.symbols("x y z", positive=True)
    radial = sp.exp(-sp.sqrt(sum(c**2 for c in xyz)))
    matrices = np.zeros((3, 3, 3), complex)
    for k in range(3):
        a, b = (k + 1) % 3, (k + 2) % 3
        for j in range(3):
            orbital = xyz[j] * radial
            image = -sp.I * (xyz[a] * sp.diff(orbital, xyz[b])
                             - xyz[b] * sp.diff(orbital, xyz[a]))
            linear = sp.expand(sp.simplify(image / radial))
            coefficients = [linear.coeff(c, 1) for c in xyz]
            rest = linear - sum(q * c for q, c in zip(coefficients, xyz))
            assert sp.simplify(rest) == 0
            for i in range(3):
                matrices[k, i, j] = complex(coefficients[i])
    return matrices


L_P = angular_momentum_matrices()
SPIN = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                       [[1, 0], [0, -1]]], dtype=complex)


def many_electron_matrix(one_body, determinants, index):
    """Matrix of a one-body operator between Slater determinants."""
    result = np.zeros((len(determinants),) * 2, complex)
    for column, det in enumerate(determinants):
        for position, q in enumerate(det):
            remaining = det[:position] + det[position + 1:]
            for p in np.nonzero(np.abs(one_body[:, q]) > 1e-14)[0]:
                p = int(p)
                if p in remaining:
                    continue
                passed = sum(r < p for r in remaining)
                row = index[tuple(sorted(remaining + (p,)))]
                result[row, column] += (-1)**(position + passed) * one_body[p, q]
    return result


def build_model(orbital_h, n_electrons, lam):
    """Hamiltonian and Zeeman operators; orbitals 0,1,2 are p_x, p_y, p_z."""
    n_orb = len(orbital_h)
    h = np.kron(orbital_h, np.eye(2)).astype(complex)
    zeeman = []
    for k in range(3):
        l_k = np.zeros((n_orb, n_orb), complex)
        l_k[:3, :3] = L_P[k]
        h += lam * np.kron(l_k, SPIN[k])
        zeeman.append(np.kron(l_k, np.eye(2))
                      + G_E * np.kron(np.eye(n_orb), SPIN[k]))
    dets = list(combinations(range(2 * n_orb), n_electrons))
    index = {d: i for i, d in enumerate(dets)}
    return (many_electron_matrix(h, dets, index),
            [many_electron_matrix(z, dets, index) for z in zeeman])


def diagonalized_shifts(orbital_h, n_electrons, lam):
    """g - g_e for fields along x, y, z, from the ground Kramers doublet."""
    hamiltonian, zeeman = build_model(orbital_h, n_electrons, lam)
    energy, vectors = np.linalg.eigh(hamiltonian)
    assert energy[1] - energy[0] < 1e-9 < energy[2] - energy[1]
    pair = vectors[:, :2]
    return np.array([np.ptp(np.linalg.eigvalsh(pair.conj().T @ z @ pair))
                     for z in zeeman]) - G_E


lam = 0.02  # eV, rough size for the 3p shell of silicon

# Angular momentum acting on p_z, and the largest value of l_k^2 in a p shell
assert np.allclose(L_P[2][:, 2], 0)
assert np.allclose(L_P[0][:, 2], [0, -1j, 0])
assert np.allclose(L_P[1][:, 2], [1j, 0, 0])
assert all(np.isclose(np.linalg.norm(m, 2), 1) for m in L_P)

# Inverse-gap law with one pair of partners, empty or filled
print(f"free-electron g_e = {G_E:.6f}")
print(f"spin-orbit constant lam = {lam:.3f} eV")
print("single pure p partner pair: signed gap D, diagonalized shifts")
for gap in (1.0, 2.0, 4.0, -1.0, -2.0, -4.0):
    electrons = 1 if gap > 0 else 5
    shift = diagonalized_shifts(np.diag([gap, gap, 0.0]), electrons, lam)
    law = -2 * lam / gap
    # the omitted terms are of order (lam/gap)^2 with coefficient near 2
    assert abs(shift[0] - law) < 3 * (lam / gap)**2
    assert abs(shift[1] - law) < 3 * (lam / gap)**2
    assert abs(shift[2]) < 1.5 * (lam / gap)**2
    print(f" D={gap:+.0f} eV: perp {shift[0]:+.6f}, -2lam/D {law:+.6f},"
          f" par {shift[2]:+.6f}")

# Rhombic case: a field along x probes the gap to p_y, and conversely
gap_x, gap_y = 2.0, 3.0
rhombic = diagonalized_shifts(np.diag([gap_x, gap_y, 0.0]), 1, lam)
assert abs(rhombic[0] + 2 * lam / gap_y) < 3 * (lam / gap_x)**2
assert abs(rhombic[1] + 2 * lam / gap_x) < 3 * (lam / gap_x)**2
print(f"rhombic, p_x at {gap_x:.0f} eV and p_y at {gap_y:.0f} eV:"
      f" dg_xx {rhombic[0]:+.6f}, dg_yy {rhombic[1]:+.6f}")

# Back-bonded atom: each transverse p orbital is coupled to a neighbour hybrid
site_energy, hybrid_energy, coupling = 1.0, 1.0, -4.0  # eV, from p_z level
block = np.array([[site_energy, coupling], [coupling, hybrid_energy]])
gaps, amplitudes = np.linalg.eigh(block)
weights = amplitudes[0]**2
R = np.sum(weights / gaps)
Q = np.sum(weights / gaps**2)
bonded_h = np.diag([site_energy, site_energy, 0.0, hybrid_energy, hybrid_energy])
bonded_h[0, 3] = bonded_h[3, 0] = bonded_h[1, 4] = bonded_h[4, 1] = coupling
first_perp = -2 * lam * R
next_perp = -lam**2 * (R**2 + G_E * Q / 2)
next_par = lam**2 * (R**2 - G_E * Q)
exact = diagonalized_shifts(bonded_h, 5, lam)
# the remaining error is third order in lam/gap, below 2e-7 here
assert abs(exact[0] - first_perp - next_perp) < 2e-7
assert abs(exact[1] - first_perp - next_perp) < 2e-7
assert abs(exact[2] - next_par) < 2e-7
halved = diagonalized_shifts(bonded_h, 5, lam / 2)
perp_ratio = (exact[0] - first_perp) / (halved[0] - first_perp / 2)
par_ratio = exact[2] / halved[2]
assert abs(perp_ratio - 4) < 0.1 and abs(par_ratio - 4) < 0.1

print("back-bonded example (illustrative parameters)")
print(f" p_x,p_y site energy {site_energy:.1f} eV, hybrid {hybrid_energy:.1f} eV,"
      f" coupling {coupling:.1f} eV")
print(f" bonding gap {gaps[0]:+.3f} eV, weight {weights[0]:.3f}")
print(f" antibonding gap {gaps[1]:+.3f} eV, weight {weights[1]:.3f}")
print(f" R = {R:.6f} 1/eV, Q = {Q:.6f} 1/eV^2")
print(f" bonding part of dg_perp = {-2*lam*weights[0]/gaps[0]:+.6f}")
print(f" antibonding part of dg_perp = {-2*lam*weights[1]/gaps[1]:+.6f}")
print(f" dg_perp, first order in lam = {first_perp:+.6f}")
print(f" dg_perp, next-order term = {next_perp:+.7f}")
print(f" dg_par, next-order term = {next_par:+.7f}")
print(f" diagonalized: dg_perp {exact[0]:+.7f}, dg_par {exact[2]:+.7f}")
print(f" error ratio on halving lam: perp {perp_ratio:.3f}, par {par_ratio:.3f}")

# Resonance fields, and a bond tilted from the field by 70.53 degrees, the
# supplement of the tetrahedral angle
frequency = 9.5e9
g_par, g_perp = G_E, G_E + first_perp
field_par = PLANCK * frequency / (g_par * MU_B)
field_perp = PLANCK * frequency / (g_perp * MU_B)
angle = np.arccos(1 / 3)
g_tilted = np.hypot(g_par * np.cos(angle), g_perp * np.sin(angle))
hamiltonian, zeeman = build_model(bonded_h, 5, lam)
levels = np.linalg.eigvalsh(hamiltonian + MU_B * field_par * (
    np.sin(angle) * zeeman[0] + np.cos(angle) * zeeman[2]))
g_from_levels = (levels[1] - levels[0]) / (MU_B * field_par)
full_tilted = np.hypot((G_E + exact[2]) * np.cos(angle),
                       (G_E + exact[0]) * np.sin(angle))
# level rounding near 1e-13 eV divided by 2e-5 eV allows about 1e-8
assert abs(g_from_levels - full_tilted) < 2e-7
print(f" g_par = {g_par:.5f}, g_perp = {g_perp:.5f}")
print(f" fields at {frequency/1e9:.1f} GHz: par {field_par*1e3:.3f} mT,"
      f" perp {field_perp*1e3:.3f} mT")
print(f" line separation = {(field_par-field_perp)*1e3:.3f} mT")
print(f" bond at {np.degrees(angle):.2f} deg to field: g = {g_tilted:.5f},"
      f" from levels {g_from_levels:.5f}")

# Dangling orbital with only part of its weight in p_z
p_weight, neighbour_weight = 0.7, 0.2  # rough; the remaining 0.1 is s
dangling = np.array([np.sqrt(p_weight), np.sqrt(1 - p_weight)])
deep = np.array([-dangling[1], dangling[0]])
test_gap, deep_level = 2.0, -8.0
hybrid_h = np.diag([test_gap, test_gap, 0.0, 0.0])
hybrid_h[2:, 2:] = deep_level * np.outer(deep, deep)
hybrid = diagonalized_shifts(hybrid_h, 3, lam)
assert abs(hybrid[0] + 2 * lam * p_weight / test_gap) < 3 * (lam / test_gap)**2
assert abs(hybrid[2]) < 3 * (lam / test_gap)**2
print("sizes of neglected effects")
print(f" hybrid test, p weight {p_weight:.1f}, gap {test_gap:.0f} eV:"
      f" perp {hybrid[0]:+.6f}, law {-2*lam*p_weight/test_gap:+.6f}")
print(f" example dg_perp with p weight {p_weight:.1f} = {p_weight*first_perp:+.6f}")
neighbour_bound = 2 * lam * neighbour_weight / np.min(np.abs(gaps))
print(f" same-atom bound, neighbour weight {neighbour_weight:.1f}:"
      f" {neighbour_bound:.6f}")
gap_change = 0.5
reduced_gaps = gaps - np.sign(gaps) * gap_change
reduced_shift = -2 * lam * np.sum(weights / reduced_gaps)
print(f" dg_perp with both gaps {gap_change:.1f} eV smaller = {reduced_shift:+.6f}")

# Mass correction g = 2(1 - T/mc^2), from a Dirac matrix in a uniform field
# (units m = c = hbar = 1; b = eB, so that mu_B B = b/2)
momentum, b = 0.05, 1e-6


def lowest_positive_energy(sigma_pi):
    size = len(sigma_pi)
    dirac = np.block([[np.eye(size), sigma_pi], [sigma_pi, -np.eye(size)]])
    values = np.linalg.eigvalsh(dirac)
    return values[values > 0].min()


ladder = np.sqrt(2 * b)
upper = lowest_positive_energy(np.array([[momentum, ladder],
                                         [ladder, -momentum]]))
lower = lowest_positive_energy(np.array([[-momentum]]))
g_dirac = (upper - lower) / (b / 2)
g_mass_law = 2 * (1 - momentum**2 / 2)
# the omitted term is of order momentum^4, about 5e-6
assert abs(g_dirac - g_mass_law) < 1e-5
print(f" Dirac test of mass correction: g {g_dirac:.6f}, law {g_mass_law:.6f}")

# Kinetic energy of the 3p electron in a free Si atom, two basis sets
kinetic = []
for basis in ("cc-pvtz", "cc-pvqz"):
    atom = gto.M(atom="Si 0 0 0", basis=basis, spin=2, verbose=0)
    mean_field = scf.ROHF(atom)
    mean_field.conv_tol = 1e-10
    mean_field.max_cycle = 200
    total_energy = mean_field.kernel()
    assert mean_field.converged
    t_matrix = atom.intor("int1e_kin")
    density = np.sum(mean_field.make_rdm1(), axis=0)
    total_kinetic = np.einsum("ij,ji", t_matrix, density)
    assert abs(total_energy / total_kinetic + 1) < 1e-3  # virial theorem
    open_shell = mean_field.mo_coeff[:, mean_field.mo_occ == 1]
    kinetic.append(HARTREE * np.mean(np.diag(
        open_shell.T @ t_matrix @ open_shell)))
assert abs(kinetic[1] / kinetic[0] - 1) < 0.01
mass_shift = -G_E * kinetic[1] / REST_ENERGY
print(f" Si 3p kinetic energy, ROHF/cc-pVQZ = {kinetic[1]:.2f} eV")
print(f" change from cc-pVTZ to cc-pVQZ = {kinetic[1]-kinetic[0]:+.3f} eV")
print(f" isotropic mass correction to g = {mass_shift:+.6f}")
temperature = 300.0
print(f" thermal energy at {temperature:.0f} K = {K_B*temperature:.4f} eV,"
      f" smallest gap {np.min(np.abs(gaps)):.1f} eV")
print("all tests passed")
```

Running it gives:

```
free-electron g_e = 2.002319
spin-orbit constant lam = 0.020 eV
single pure p partner pair: signed gap D, diagonalized shifts
 D=+1 eV: perp -0.040796, -2lam/D -0.040000, par -0.000409
 D=+2 eV: perp -0.020200, -2lam/D -0.020000, par -0.000101
 D=+4 eV: perp -0.010050, -2lam/D -0.010000, par -0.000025
 D=-1 eV: perp +0.039196, -2lam/D +0.040000, par -0.000393
 D=-2 eV: perp +0.019799, -2lam/D +0.020000, par -0.000099
 D=-4 eV: perp +0.009950, -2lam/D +0.010000, par -0.000025
rhombic, p_x at 2 eV and p_y at 3 eV: dg_xx -0.013500, dg_yy -0.020110
back-bonded example (illustrative parameters)
 p_x,p_y site energy 1.0 eV, hybrid 1.0 eV, coupling -4.0 eV
 bonding gap -3.000 eV, weight 0.500
 antibonding gap +5.000 eV, weight 0.500
 R = -0.066667 1/eV, Q = 0.075556 1/eV^2
 bonding part of dg_perp = +0.006667
 antibonding part of dg_perp = -0.004000
 dg_perp, first order in lam = +0.002667
 dg_perp, next-order term = -0.0000320
 dg_par, next-order term = -0.0000587
 diagonalized: dg_perp +0.0026346, dg_par -0.0000587
 error ratio on halving lam: perp 4.002, par 3.997
 g_par = 2.00232, g_perp = 2.00499
 fields at 9.5 GHz: par 338.984 mT, perp 338.533 mT
 line separation = 0.451 mT
 bond at 70.53 deg to field: g = 2.00469, from levels 2.00465
sizes of neglected effects
 hybrid test, p weight 0.7, gap 2 eV: perp -0.014140, law -0.014000
 example dg_perp with p weight 0.7 = +0.001867
 same-atom bound, neighbour weight 0.2: 0.002667
 dg_perp with both gaps 0.5 eV smaller = +0.003556
 Dirac test of mass correction: g 1.997504, law 1.997500
 Si 3p kinetic energy, ROHF/cc-pVQZ = 25.53 eV
 change from cc-pVTZ to cc-pVQZ = -0.061 eV
 isotropic mass correction to g = -0.000100
 thermal energy at 300 K = 0.0259 eV, smallest gap 3.0 eV
all tests passed
```
